\section*{Why NiSi grows equally at its Ni2Si and silicon interfaces}

\section{One nickel atom makes two units of NiSi}

A layer of Ni$_2$Si lies on silicon, the nickel metal is used up, and NiSi grows between the two. Each nickel atom that crosses the NiSi makes one unit of NiSi where it leaves and one where it arrives. The two interfaces therefore produce equal amounts:
\begin{align}
\text{at Ni}_2\text{Si:}\qquad & \mathrm{Ni_2Si}\to\mathrm{NiSi}+\mathrm{Ni}, \label{eq:up}\\
\text{at silicon:}\qquad & \mathrm{Ni}+\mathrm{Si}\to\mathrm{NiSi}. \label{eq:low}
\end{align}
The sum of the two is $\mathrm{Ni_2Si}+\mathrm{Si}\to 2\,\mathrm{NiSi}$. At the upper interface, NiSi is what remains when Ni$_2$Si loses half its nickel. At the lower one, NiSi is what silicon becomes when it receives that nickel.

To turn this into a statement about thickness, let $N_1$ and $N_2$ be the numbers of NiSi units per area formed at the Ni$_2$Si and silicon interfaces. Let $J$ be the number of nickel atoms crossing unit area per unit time towards the silicon, measured relative to the silicon atoms. The model assumes flat layers, fixed compositions, no nickel supply from above and no loss of nickel. Silicon atoms do not cross the NiSi.

Because the composition of NiSi is fixed, the layer cannot store extra nickel. The flux leaving the upper interface is then the flux reaching the lower one. By (\ref{eq:up}) and (\ref{eq:low}), each atom in this flux accounts for one new unit at each end:
\begin{equation}
\frac{dN_1}{dt}=J,\qquad \frac{dN_2}{dt}=J .
\label{eq:rates}
\end{equation}
Both amounts start at zero, so $N_1=N_2$ at all later times, however $J$ varies with time. If each unit of NiSi occupies the same volume $v$, the thicknesses $L_1=vN_1$ and $L_2=vN_2$ are equal too.

The silicon atoms give a second view of the result. Those in the upper half of the NiSi came from Ni$_2$Si, and those in the lower half came from the substrate. The boundary between the two groups is the original Ni$_2$Si/Si plane. An ideal inert marker placed there, one that stays with the neighbouring silicon atoms, ends in the middle of the NiSi.

\section{The equality comes from the compositions}

Motion of the metal alone does not guarantee equal growth. Consider a silicide M$_a$Si that turns into M$_b$Si on silicon, with $a>b>0$. One unit of M$_a$Si releases $a-b$ metal atoms and leaves one unit of product. At the silicon, one unit of product needs $b$ metal atoms. For a metal flux $J$,
\begin{equation}
\frac{dN_1}{dt}=\frac{J}{a-b},\qquad
\frac{dN_2}{dt}=\frac{J}{b},\qquad
\frac{N_2}{N_1}=\frac{a-b}{b}.
\label{eq:general}
\end{equation}
The ratio is one when $a=2b$. Nickel meets this condition with $a=2$ and $b=1$: the nickel that one silicon atom gives up is just what another needs. A compound M$_3$Si turning directly into MSi would instead give $N_2/N_1=2$.

The fixed composition is an idealization. Suppose that NiSi holds on average $1+e$ metal atoms per silicon atom, where $e$ is small. The silicon atoms now in the upper part, $N_1$ per area, originally carried $aN_1$ metal atoms. These are now spread over $N_1+N_2$ silicon atoms, so conservation of metal gives
\begin{equation}
aN_1=(1+e)(N_1+N_2)
\quad\Longrightarrow\quad
\frac{N_2}{N_1}=\frac{a}{1+e}-1 .
\label{eq:range}
\end{equation}
For $a=2$ this is $(1-e)/(1+e)$, or about $1-2e$. When the NiSi formed at the upper interface keeps extra nickel, each unit there releases less than one atom, so less nickel reaches the silicon.

A diffusion calculation in which the interfaces are free to move tests these ratios. It uses a row of fixed silicon cells, 40 of them initially with $a$ metal atoms each and 40 with none. Metal flows between neighbouring cells in proportion to their difference in chemical potential. The potential is constant where two phases coexist and rises by one unit across a narrow range of NiSi compositions, from 1 to $1+w$ metal atoms per silicon atom. Equal growth is not imposed.

With a linear profile the mean excess is $e=w/2$. For $a=2$ and $w=0.04$, equation (\ref{eq:range}) predicts a ratio of 0.9608, and the calculation gives 0.9605. For $w=0.02$ the values are 0.9802 and 0.9800. The last digit of the calculated values reflects the finite cells: between scaled times 240 and 300 the ratio moves within 0.9601 to 0.9611 for $w=0.04$ and 0.9800 to 0.9805 for $w=0.02$, and the $a=3$ value below within 1.940 to 1.942. Linear extrapolation of the two calculated ratios to zero range gives 0.9996 to 0.9999 over these times. The predicted ratios extrapolate to 0.9996, because a straight line leaves out the slight curvature of (\ref{eq:range}); that equation itself gives exactly one at $e=0$. For $a=3$ and $w=0.04$ the calculated ratio is 1.942, against 1.941 from (\ref{eq:range}).

\section{If silicon also moves}

Let silicon move upwards through the NiSi with flux $J_{\rm Si}$ while nickel moves downwards with flux $J_{\rm Ni}$; both are counted as positive. Let $n$ be the number of Ni$_2$Si units consumed per area and time. At the upper interface, the atoms supplied must equal the atoms that enter new NiSi or leave:
\begin{align}
\text{Ni:}\qquad 2n&=\frac{dN_1}{dt}+J_{\rm Ni},\\
\text{Si:}\qquad n+J_{\rm Si}&=\frac{dN_1}{dt}.
\end{align}
Substituting the second line into the first gives $2n=n+J_{\rm Si}+J_{\rm Ni}$, hence $n=J_{\rm Ni}+J_{\rm Si}$. Putting this back into the silicon balance gives the upper growth rate. At the lower interface every arriving nickel atom enters one new unit. Thus
\begin{equation}
\frac{dN_1}{dt}=J_{\rm Ni}+2J_{\rm Si},\qquad
\frac{dN_2}{dt}=J_{\rm Ni}.
\end{equation}
The factor of two appears because a silicon atom arriving at Ni$_2$Si makes two units there, $\mathrm{Ni_2Si}+\mathrm{Si}\to2\,\mathrm{NiSi}$.

Let $s=J_{\rm Si}/(J_{\rm Ni}+J_{\rm Si})$ be the silicon share of the moving atoms, held constant during growth. Dividing both rates by the total flux gives $1+s$ for the upper one and $1-s$ for the lower one, so
\begin{equation}
\frac{N_2}{N_1}=\frac{1-s}{1+s}.
\label{eq:share}
\end{equation}
Equal growth requires $s=0$. If both elements carry equal fluxes, $s=1/2$ and the ratio is $1/3$. If silicon alone moves, $s=1$ and all the new NiSi forms at the Ni$_2$Si interface.

\section{If metal is still present}

Now let nickel alone move again, but let a flux $J_{\rm in}$ reach the upper interface through the Ni$_2$Si. If $n$ units of Ni$_2$Si are converted per area and time, the nickel balance there is
\begin{equation}
2n+J_{\rm in}=n+J
\quad\Longrightarrow\quad
\frac{dN_1}{dt}=n=J-J_{\rm in}.
\label{eq:supply}
\end{equation}
The lower rate is still $dN_2/dt=J$. The incoming metal supplies part of the flux, so less Ni$_2$Si has to give up nickel. If $J_{\rm in}$ exceeds $J$, the upper interface moves back and NiSi turns into Ni$_2$Si. Exhaustion of the metal removes $J_{\rm in}$ and restores equal growth from then on; a difference built up earlier remains.

As an example in scaled units, take 40 cells of Ni$_2$Si, a potential drop of 0.3 across what is left of them, and a drop of 1 across the NiSi. With equal conductance per cell in the two layers, the sharp-interface equations are
\begin{equation}
\frac{dN_1}{dt}=\frac{1}{N_1+N_2}-\frac{0.3}{40-N_1},\qquad
\frac{dN_2}{dt}=\frac{1}{N_1+N_2}.
\end{equation}
At scaled time 300 they give $N_1=14.7$ and $N_2=17.8$. The separate diffusion calculation, with $w=0.02$, gives 14.9 and 17.7, a ratio of 1.19. The lower interface is now ahead.

\section{What sets the rate}

Equation (\ref{eq:rates}) leaves $J$ open. To find it, assume that each interface is in local equilibrium and let $g$ be the free energy per formula unit. The chemical potentials of nickel follow from (\ref{eq:up}) and (\ref{eq:low}):
\begin{equation}
\mu_1=g(\mathrm{Ni_2Si})-g(\mathrm{NiSi}),\qquad
\mu_2=g(\mathrm{NiSi})-g(\mathrm{Si}).
\end{equation}
Their difference is the free energy released by the whole reaction,
\begin{equation}
\Delta\mu=\mu_1-\mu_2=g(\mathrm{Ni_2Si})+g(\mathrm{Si})-2g(\mathrm{NiSi}).
\label{eq:mu}
\end{equation}

Let $L=L_1+L_2$, and set Boltzmann's constant to one in the algebra, so that the temperature $T$ is an energy. The density of nickel in NiSi is $1/v$. Let $D$ be the self-diffusion coefficient of nickel in NiSi, which describes the random jumps of its atoms, leaving out any correlation between successive jumps. For jumps through vacancies, a tracer measurement includes this correlation and gives a smaller value. Nor is $D$ the chemical diffusion coefficient, which relates the flux to a concentration gradient and is much larger when the composition range is narrow. With constant $D$, the mean force $\Delta\mu/L$ produces a drift velocity $(D/T)(\Delta\mu/L)$. Therefore
\begin{equation}
J=\frac{D\,\Delta\mu}{vTL},\qquad
\frac{dL}{dt}=v\left(\frac{dN_1}{dt}+\frac{dN_2}{dt}\right)=2vJ=\frac{2D\,\Delta\mu}{TL}.
\end{equation}
Multiplying the last equation by $L$ and integrating from $L=0$ at $t=0$ gives $L^2/2=2D(\Delta\mu/T)t$, or
\begin{equation}
L^2=4D\,\frac{\Delta\mu}{T}\,t .
\label{eq:parabola}
\end{equation}
In the scaled diffusion calculation the factor 4 appears as 4.05 for $w=0.04$ and 4.02 for $w=0.02$; the similarity solution of the same model without cells gives 4.06 and 4.03. That model has a constant conductance. If $D$ depends on the local chemical potential, the steady flux is $J=\int_{\mu_2}^{\mu_1}D\,d\mu/(vTL)$, so (\ref{eq:parabola}) holds with $D$ read as its average over $\mu$ between $\mu_2$ and $\mu_1$. This matters when $\Delta\mu$ exceeds $T$: if dilute vacancies carry the nickel, their number, and with it $D$, changes by a factor of about $e^{\Delta\mu/T}$ across the layer.

At fixed composition, the split does not depend on this law. A slow reaction at either interface would reduce $J$, but the same $J$ would still enter both rates in (\ref{eq:rates}).

\section{A 10 nm nickel film}

Take a 10 nm nickel film at 600 K. Assume the following volumes, which are near the real ones: 0.0109 nm$^3$ per Ni atom, 0.0200 nm$^3$ per Si atom, 0.0327 nm$^3$ per Ni$_2$Si unit and 0.0241 nm$^3$ per NiSi unit. The film holds $10/0.0109=917$ nickel atoms per nm$^2$. When the metal is exhausted there are half as many Ni$_2$Si units, 459 per nm$^2$, in a layer $459\times0.0327=15.0$ nm thick.

Each unit then releases one nickel atom, and each interface forms
\begin{equation}
L_1=L_2=459\times0.0241\ \text{nm}=11.1\ \text{nm},
\end{equation}
or 111 angstrom. The final NiSi is 22.1 nm thick, with the ideal marker 11.1 nm below its top. The equality concerns the NiSi formed, not the material consumed: the upper part replaces 15.0 nm of Ni$_2$Si, while the lower part replaces $459\times0.0200=9.2$ nm of silicon.

For the time, neglect entropy in (\ref{eq:mu}) and assume formation energies of $-1.45$ eV for Ni$_2$Si and $-0.88$ eV for NiSi, measured from the elements. Then $\Delta\mu=-1.45+2\times0.88=0.31$ eV. The thermal energy is 0.0517 eV, so $\Delta\mu/T=6.0$. With an assumed $D=0.1$ nm$^2$/s,
\begin{equation}
t=\frac{22.1^2}{4\times0.1\times6.0}\ \text{s}\approx 200\ \text{s}.
\end{equation}
Half the thickness is reached after a quarter of this time, about 50 s. These times scale as $1/(D\,\Delta\mu)$, with $D$ the average over $\mu$, and are no better than the assumed values. For dilute vacancies $D$ would be about 400 times larger at the silicon end than at the Ni$_2$Si end, and the average would be about one sixth of its value at the silicon end. If 0.1 nm$^2$/s were the value at the silicon end, the time would be about 1200 s. Because $\Delta\mu$ is a small difference of larger energies, a change of 0.05 eV in the formation energy of NiSi alone moves the 200 s to about 150 or 300 s.

The linear flux law needs the energy gained in one atomic jump to be small compared with $T$. For a jump of 0.25 nm at full thickness and a linear profile of $\mu$, the ratio is $0.31\times0.25/(22.1\times0.0517)=0.07$; this is a mean, and for vacancy transport the drop per jump is much larger near the Ni$_2$Si end. The mean varies as $1/L$ and reaches one at about 1.5 nm. For a symmetric jump barrier the flux then exceeds the linear law by about 4\%, and by about 40\% at 0.5 nm, so (\ref{eq:parabola}) should not be trusted for the first nanometre; the total time changes by less than a second. The counting in (\ref{eq:rates}) does not need this condition.

\section{Comparison with a real contact}

The film thickness and temperature are in the rough range used for self-aligned nickel silicide contacts. Real films are polycrystalline, so $D$ has to stand for transport through grains and along their boundaries. In a patterned contact, nickel left on neighbouring areas can also enter from the side. This breaks the assumption of no supply and, where it feeds the Ni$_2$Si, favours the silicon interface as in (\ref{eq:supply}). The scaled example shows a shift of 19\% in $N_2/N_1$, but its potential drops and conductances were not chosen to represent nickel. With the energies assumed above, the drop across Ni$_2$Si in contact with metal would be 0.57 eV, 1.8 times that across NiSi; with equal conductances the same equations then give $N_2/N_1\approx4.5$ at scaled time 300. The shift in a given device depends on its geometry and on the driving energies and nickel transport in both silicides.

Other departures can be sized for the 10 nm film, each taken alone. An assumed silicon share of 5\% lowers $N_2/N_1$ to 0.90. Conservation of nickel keeps the total at 22.1 nm, so the upper and lower parts become 11.6 and 10.5 nm. A composition range of 0.01 nickel atoms per silicon atom on the nickel-rich side, with a linear profile, gives a ratio of 0.99. If the wafer is 0.5 mm thick and dissolves at most $10^{-6}$ nickel atoms per nm$^3$, an assumed rough bound, it takes at most 0.5 atoms per nm$^2$. That is about 0.1\% of the 459 that cross. Of these three effects, at the sizes assumed, the motion of silicon is the largest. It moves the boundary between the upper and lower parts down by about half a nanometre. If silicon alone moved, the boundary would lie at the bottom of the NiSi. An ideal inert marker would show where this boundary is, if it lies at the Ni$_2$Si/Si plane when NiSi starts to grow, stays with the NiSi lattice and does not diffuse. A marker placed at the original Ni/Si plane would not do: if nickel alone moves throughout, it ends at the top of the NiSi. If no nickel was supplied while the NiSi grew, and its composition range is negligible, the marker's position gives, through (\ref{eq:share}), the silicon share among all the atoms that crossed the NiSi. A nickel supply shifts the boundary the other way and can hide a silicon flux.

\section*{Computed results}
\begin{verbatim}
MOVING-INTERFACE TESTS (amounts in Si cells)
Ni2Si start, range 0.04: upper 17.79, lower 17.09
  lower/upper 0.9605, predicted 0.9608
  (total)^2/time 4.054, sharp-interface value 4
Ni2Si start, range 0.02: upper 17.55, lower 17.20
  lower/upper 0.9800, predicted 0.9802
  (total)^2/time 4.024, sharp-interface value 4
Ni2Si start, varying mobility: upper 17.88, lower 16.96
  lower/upper 0.9485, predicted 0.9481
M3Si start, range 0.04: upper 10.19, lower 19.80
  lower/upper 1.9423, predicted 1.9412
Ni2Si ratio extrapolated to zero range: 0.9996
Metal still present: upper 14.86, lower 17.71
  sharp interfaces: upper 14.74, lower 17.81
  lower/upper with metal present: 1.192
EFFECT OF MOVING SILICON
Si share 0.00: lower/upper = 1.0000
Si share 0.05: lower/upper = 0.9048
Si share 0.50: lower/upper = 0.3333
Si share 1.00: lower/upper = 0.0000
WORKED EXAMPLE
Rough volumes Ni, Si: 0.0109, 0.0200 nm^3
Rough volumes Ni2Si, NiSi: 0.0327, 0.0241 nm^3
Ni film: 10.0 nm; Ni atoms: 917 per nm^2
Ni2Si at metal exhaustion: 15.0 nm
Ni atoms that cross NiSi: 459 per nm^2
NiSi formed at Ni2Si interface: 11.06 nm
NiSi formed at Si interface: 11.06 nm
Each part in angstrom: 110.6 angstrom
Total NiSi: 22.1 nm
Ideal marker depth below NiSi top: 11.06 nm
Si consumed making Ni2Si: 9.17 nm
Si consumed making NiSi: 9.17 nm
Rough formation energy Ni2Si: -1.45 eV per unit
Rough formation energy NiSi: -0.88 eV per unit
Driving energy per Ni crossing: 0.31 eV
Temperature: 600 K; kT: 0.0517 eV
Assumed Ni diffusion coefficient: 0.10 nm^2/s
Time to consume all Ni2Si: 204 s
Time to reach half the thickness: 51 s
NEGLECTED EFFECTS
Range 0.01 Ni per Si: lower/upper 0.9900
Assumed Ni solubility bound in Si: 1e-06 per nm^3
Wafer thickness: 5e+05 nm
Share of crossing Ni lost to wafer, at most: 0.11 %
Jump length: 0.25 nm
Driving energy per jump / kT at full thickness: 0.068
\end{verbatim}
